# Winding numbers and threaded flux for a particle on a ring

## Problem

A spinless particle of mass $m$ and charge $q$ moves on a ring of radius $R$ and circumference $L=2\pi R$. Its position is the angle $\theta$, and its wavefunctions are single-valued. A magnetic flux $\Phi$ threads the ring, but no magnetic field touches it. The flux is positive when the vector potential circulates towards increasing $\theta$. There is no other potential, and the field made by the particle's own current is neglected. The ring is in equilibrium at temperature $T>0$, with $\beta=1/(kT)$.

1. Find the levels and write the partition function $Z$ as a sum over them.
2. Use Poisson summation to turn this into a sum over a second integer $w$. Find the weight of each term and the way the flux enters.
3. Show that $w$ counts the turns of closed imaginary-time paths.
4. Take an electron, $q=-e$, with $R=10$ nm and $\Phi=0.3\,h/e=1.2407\times10^{-15}$ Wb. Find $Z$ at 1 K and 10 K, and the equilibrium current at 1 K.

## First estimate by scaling

In the path-integral picture, $Z$ is a sum over closed paths lasting an imaginary time $\beta\hbar$. A path that goes once round has a typical speed $L/(\beta\hbar)$. Its kinetic action is of order $m\,[L/(\beta\hbar)]^2\,\beta\hbar$, numerical factors being dropped. Divided by $\hbar$, this gives

$$\frac{mL^2}{\beta\hbar^2}=\frac{L^2}{\ell^2},\qquad \ell=\frac{\hbar}{\sqrt{mkT}} .$$

The weight of one turn, relative to none, should therefore be roughly $e^{-L^2/\ell^2}$. For $w$ turns the speed is $w$ times larger, so the exponent grows as $w^2$.

The thermal wavelength $\lambda=h/\sqrt{2\pi mkT}$ is related to $\ell$ by $\ell=\lambda/\sqrt{2\pi}$, because $h=2\pi\hbar$. At 1 K, $\lambda=74.538$ nm, so $\ell=29.7$ nm. With $L=62.832$ nm the exponent is $(62.832/29.7)^2\approx4.5$, and the estimated weight is about $0.01$. At 10 K the exponent is ten times larger, and the weight is about $10^{-20}$ to $10^{-19}$.

A path can sense the flux through the dimensionless number $q\Phi/\hbar$. A path that does not go round encloses none of the flux, so the flux dependence of $Z$ should be as small as the weight of the winding paths. For the current, a speed of order $\hbar/(mR)$ gives the scale $|q|\hbar/(mRL)$ when temperature does not reduce it.

## Exact solution

### Levels

First let the tangential vector potential be uniform, $A=\Phi/L$. The kinetic momentum is $-i(\hbar/R)\partial_\theta-q\Phi/L$. With

$$\varphi=\frac{q\Phi}{h},\qquad \frac{q\Phi}{L}=\frac{2\pi\hbar\,\varphi}{2\pi R}=\frac{\hbar\varphi}{R},$$

the Hamiltonian is

$$H=B\,(-i\partial_\theta-\varphi)^2,\qquad B=\frac{\hbar^2}{2mR^2}.$$

The functions $e^{in\theta}/\sqrt{2\pi}$ with integer $n$ are single-valued and complete on the ring. Acting on them, $-i\partial_\theta$ gives $n$. Hence

$$E_n=B(n-\varphi)^2,\qquad Z=\sum_{n=-\infty}^{\infty}e^{-a(n-\varphi)^2},\qquad a=\beta B. \tag{1}$$

A non-uniform $A(\theta)$ with the same flux gives the same levels. To see this, write $\psi=e^{i\chi}\psi'$ with

$$\chi(\theta)=\frac{q}{\hbar}\int_0^\theta\left[A(\theta')-\frac{\Phi}{L}\right]R\,d\theta' .$$

The integral vanishes over a full turn, so $\psi'$ is single-valued too. The derivative of $e^{i\chi}$ adds $\hbar\chi'/R=q(A-\Phi/L)$ to the kinetic momentum, which changes $-qA$ into $-q\Phi/L$.

### Poisson summation

It costs nothing to treat a slightly more general sum, which part 3 needs. Let $\Delta$ be a real angle and

$$f(x)=e^{ix\Delta}e^{-a(x-\varphi)^2}.$$

The sum $G(x)=\sum_n f(x+n)$ and its term-by-term derivatives converge uniformly on every finite interval, because of the Gaussian factor. Thus $G$ is smooth, and it has period 1, since $x\to x+1$ merely relabels $n$. Its Fourier coefficients are

$$c_j=\int_0^1G(x)e^{-2\pi ijx}dx=\sum_n\int_0^1f(x+n)e^{-2\pi ijx}dx .$$

Substitute $y=x+n$. Since $e^{2\pi ijn}=1$, the integrand becomes $f(y)e^{-2\pi ijy}$ on the interval from $n$ to $n+1$. These intervals join into the whole line:

$$c_j=\int_{-\infty}^{\infty}f(y)e^{-2\pi ijy}dy .$$

The Fourier series of a smooth periodic function converges to that function. At $x=0$ it reads $G(0)=\sum_jc_j$. Renaming $j=-w$,

$$\sum_nf(n)=\sum_{w=-\infty}^{\infty}\int_{-\infty}^{\infty}f(x)e^{2\pi iwx}dx. \tag{2}$$

### The Gaussian integral

Define $s_w=\Delta+2\pi w$ and shift $x=y+\varphi$. The integral in (2) becomes

$$\int e^{ixs_w}e^{-a(x-\varphi)^2}dx=e^{i\varphi s_w}\int e^{iys_w}e^{-ay^2}dy=e^{i\varphi s_w}J(s_w),$$

$$J(s)=\int_{-\infty}^{\infty}e^{-ay^2}\cos(sy)\,dy .$$

The sine part has dropped out because it is odd in $y$. To find $J$, differentiate under the integral, use $ye^{-ay^2}=-(1/2a)\,d(e^{-ay^2})/dy$, and integrate by parts. The boundary terms vanish:

$$J'(s)=-\int ye^{-ay^2}\sin(sy)\,dy=\frac1{2a}\int\frac{d e^{-ay^2}}{dy}\sin(sy)\,dy=-\frac{s}{2a}J(s).$$

So $J(s)=J(0)e^{-s^2/4a}$. In polar coordinates, $J(0)^2=\int_0^\infty e^{-ar^2}2\pi r\,dr=\pi/a$. Equation (2) is now

$$\sum_ne^{in\Delta}e^{-a(n-\varphi)^2}=\sqrt{\frac{\pi}{a}}\sum_we^{-s_w^2/4a}\,e^{i\varphi s_w}. \tag{3}$$

### The partition function

Set $\Delta=0$, so that $s_w=2\pi w$ and $s_w^2/4a=\pi^2w^2/a$. The constants follow from

$$\frac{\pi}{a}=\frac{2\pi mR^2kT}{\hbar^2},\qquad \frac{L^2}{\lambda^2}=\frac{4\pi^2R^2\,(2\pi mkT)}{4\pi^2\hbar^2}=\frac{2\pi mR^2kT}{\hbar^2}.$$

They are equal, so $\sqrt{\pi/a}=L/\lambda$ and $\pi^2/a=\pi L^2/\lambda^2$. Therefore

$$Z=\sum_ne^{-a(n-\varphi)^2}=\frac{L}{\lambda}\sum_we^{-\pi w^2L^2/\lambda^2}\,e^{2\pi iw\varphi}. \tag{4}$$

The flux leaves the positive weights unchanged and multiplies each by the phase $e^{2\pi iw\varphi}=e^{iwq\Phi/\hbar}$. Terms $w$ and $-w$ have equal weights and conjugate phases, so their sum is real:

$$Z=\frac{L}{\lambda}D,\qquad D=1+2\sum_{w\ge1}g^{w^2}\cos(2\pi w\varphi),\qquad g=e^{-\pi L^2/\lambda^2}. \tag{5}$$

It follows that $Z$ has period $h/|q|$ in $\Phi$. Since no cosine exceeds 1, also $Z(\Phi)\le Z(0)$.

### Why $w$ is a winding number

The thermal density matrix is $\rho(\theta,\theta')=\langle\theta|e^{-\beta H}|\theta'\rangle$. Expand it in the eigenfunctions and apply (3) with $\Delta=\theta-\theta'$. The prefactor is $(1/2\pi)\sqrt{\pi/a}=1/\sqrt{4\pi a}$, so

$$\rho(\theta,\theta')=\sum_wK_a(s_w)\,e^{i\varphi s_w},\qquad K_a(s)=\frac{e^{-s^2/4a}}{\sqrt{4\pi a}}. \tag{6}$$

Here $s_w$ is the displacement from $\theta'$ to $\theta$ on a ring unrolled into a line, with $w$ extra turns.

Each $K_a$ is itself a sum over paths, because such Gaussians combine. For two steps with parameters $a$ and $b$, completing the square gives

$$\frac{(s-u)^2}{4a}+\frac{u^2}{4b}=\frac{a+b}{4ab}\left(u-\frac{bs}{a+b}\right)^2+\frac{s^2}{4(a+b)} .$$

The integral over $u$ yields $\sqrt{4\pi ab/(a+b)}$. Multiplied by the two prefactors, $1/(4\pi\sqrt{ab})$, it becomes $1/\sqrt{4\pi(a+b)}$. Thus

$$\int_{-\infty}^{\infty}K_a(s-u)K_b(u)\,du=K_{a+b}(s).$$

Repeating this builds $K_a$ from $P$ steps, each with parameter $a/P$. The intermediate positions run over the whole line, and the total displacement is fixed. That is the time-sliced sum over all paths with displacement $s_w$.

A step $\delta\theta$ along the uniform potential carries the phase

$$\frac{q}{\hbar}A R\,\delta\theta=\frac{q\Phi}{2\pi\hbar}\,\delta\theta=\varphi\,\delta\theta .$$

The product of the step phases depends on the sum of the steps alone, and equals $e^{i\varphi s_w}$, as in (6). For a closed path $\Delta=0$, and the phase is $e^{2\pi iw\varphi}$ whatever the shape of the path. Integrating $\rho(\theta,\theta)$ over $\theta$ gives a factor $2\pi$, and $2\pi/\sqrt{4\pi a}=\sqrt{\pi/a}$ restores (4). Positive $w$ means net turns towards increasing $\theta$. For an open path the phase depends on the gauge; for a closed one it does not, because $\oint A\,dl=w\Phi$.

### The current

The velocity in level $n$ is the kinetic momentum over $m$, $v_n=\hbar(n-\varphi)/(mR)$, and the current is $qv_n/L$. Differentiating (1), with $d\varphi/d\Phi=q/h$,

$$-\frac{\partial E_n}{\partial\Phi}=\frac{2Bq}{h}(n-\varphi)=\frac{q\hbar}{2\pi mR^2}(n-\varphi)=\frac{qv_n}{L}.$$

With $F=-kT\ln Z$, the thermal mean is $I=-\partial F/\partial\Phi=(qkT/h)\,\partial\ln Z/\partial\varphi$. Inserting (5),

$$I=-\frac{4\pi qkT}{h}\,\frac{\sum_{w\ge1}w\,g^{w^2}\sin(2\pi w\varphi)}{D}. \tag{7}$$

The term $w=0$ is absent from the numerator: without winding paths there is no equilibrium current.

## Numbers for the electron

Here $\varphi=-0.3$ and $B=0.38100$ meV, with the vacuum electron mass and one spin orientation. With no field on the ring, counting both spin states doubles $Z$ and leaves the one-particle current unchanged. The flux needs a mean field of at least $\Phi/(\pi R^2)\approx4$ T inside the ring. If that field reached the electron, its Zeeman splitting of about $0.46$ meV would exceed $kT$ at 1 K; on a thin ring the spin factor in $Z$ would then be about 14 instead of 2, while the one-particle orbital current would stay the same. The numbers below also depend strongly on the mass: for a band mass $0.067\,m_e$, as in GaAs, $B=5.7$ meV and the one-particle current of this zero-width, parabolic model is about $-130$ nA at 1 K and still about $-100$ nA at 10 K. A real GaAs ring has a finite width and a non-parabolic band. With hard walls and a non-parabolicity of $0.6$ eV$^{-1}$, these values become about $-110$ and $-70$ nA for a width of 5 nm, and about $-140$ and $-110$ nA for a width of 10 nm.

**At 1 K**, $kT=0.08617$ meV and $a=4.4213$. The four lowest levels are:

| $n$ | $E_n$ (meV) | $e^{-\beta E_n}$ |
|---|---|---|
| $0$ | 0.03429 | 0.67172 |
| $-1$ | 0.18669 | 0.11459 |
| $1$ | 0.64389 | 0.00057 |
| $-2$ | 1.10108 | 0.000003 |

The Boltzmann factors add up to $Z=0.7869$.

On the winding side, $L/\lambda=0.842946$ and $g=0.10728$. The weights are $0.842946$ for $w=0$, $0.090434$ for each of $w=\pm1$, and $0.000112$ for each of $w=\pm2$. The cosines for $|w|=1$ and $2$ are $-0.3090$ and $-0.8090$. Hence

$$Z=0.842946-2(0.090434)(0.3090)-2(0.000112)(0.8090)=0.7869 .$$

Both sides converge quickly here. With $|n|\le2$ or $|w|\le2$, both give $0.78687447$; the omitted $w=\pm3$ terms amount to about $3\times10^{-9}$.

For the current, level $n=0$ alone would give $-8.856$ nA. Since $v_n\propto n-\varphi=n+0.3$, level $n$ carries $-8.856\,(n+0.3)/0.3$ nA. The thermal mean of $n+0.3$ is

$$\frac{0.67172(0.3)+0.11459(-0.7)+0.00057(1.3)}{0.7869}=0.155,$$

and therefore $I=-8.856\times0.155/0.3=-4.58$ nA. Equation (7) gives the same value. The reduction from $-8.856$ nA comes mainly from level $n=-1$, which circulates the other way.

**At 10 K**, $a=0.44213$, $L/\lambda=2.665630$ and $g=2.02\times10^{-10}$. The single term $w=0$ gives $Z=2.665630$. By (5), the $w=\pm1$ terms change this by the relative amount $2g\cos(2\pi\varphi)\approx-1.2\times10^{-10}$. The level sum is slower: it gives $2.2399$ with $|n|\le1$, $2.6150$ with $|n|\le2$, and $2.6656$ with $|n|\le4$. The current has fallen to $-8.1\times10^{-8}$ nA.

The numerical check checks that the level and winding sums agree to $10^{-11}$ at both temperatures. It checks the low levels, the density matrix and $Z$ at both temperatures, and the current at 1 K, against a lattice Hamiltonian; for $Z$ the tolerance is $3\times10^{-4}$ of its value, too coarse to resolve the flux effect at 10 K. At 1 K it also checks $Z$ and the weights against a time-sliced path sum separated by winding number. The current at 10 K is evaluated from (7) alone.

## Comparison of estimate and solution

The exact exponent for one turn is

$$\frac{\pi L^2}{\lambda^2}=\frac{mL^2}{2\beta\hbar^2}=\frac12\,\frac{L^2}{\ell^2}.$$

Scaling found the right combination of constants and the right growth with $w^2$, but missed the factor $\tfrac12$, which is that of the kinetic energy $\tfrac12mv^2$. In an exponent this matters. At 1 K the estimated weight was about $0.01$, against the exact $g=0.107$. At 10 K the estimate is the square of the true value $2.0\times10^{-10}$. The temperature at which a turn costs one unit of exponent moves from about $0.22$ K in the estimate to $0.45$ K.

The current scale $|q|\hbar/(mRL)$ is $8.856/0.3\approx30$ nA. The true magnitude at 1 K is smaller by the factor $0.155$, the thermal mean of $n-\varphi$, which scaling cannot supply.

The two sums in (4) complement each other. The level terms fall off as $e^{-a(n-\varphi)^2}$ and the winding terms as $e^{-\pi^2w^2/a}$, so cold rings favour the first and hot rings the second. When $L\gg\lambda$, $Z\to L/\lambda$. This is the classical result, in which the flux has no effect.

## What the phases mean for a simulation

At zero flux the weights in (4) are positive, so path-integral Monte Carlo can sample $w$ from them, provided its moves change $w$ often enough. Small moves of one slice at a time do so ever more rarely as $P$ grows: at 1 K with $P=32$ they can leave $w$ unchanged for more than a thousand sweeps, so moves that alter the winding are needed. Denote this average by $\langle\cdots\rangle_0$. Dividing (4) by its zero-flux value gives

$$\frac{Z(\Phi)}{Z(0)}=\langle\cos(2\pi w\varphi)\rangle_0 .$$

At 1 K this mean phase is $0.78687/1.02404=0.7684$. Let $d$ be the distance from $\varphi$ to the nearest integer. As $T\to0$, the lowest level dominates both sums in (1), and for $0<d<\tfrac12$ the ratio tends to $e^{-ad^2}$. At $d=\tfrac12$ two levels are degenerate, and it tends to $2e^{-a/4}$. For $d>0$ the mean phase thus becomes exponentially small in $1/T$. It is then the small remainder of large cancelling terms, and a direct average needs a rapidly growing number of samples to resolve it. For integer $\varphi$ every phase equals 1 and nothing cancels.

The response to a weak flux needs no phases. Differentiating (4) twice at $\Phi=0$, where the first derivative vanishes by symmetry, gives

$$\left.\frac{\partial^2F}{\partial\Phi^2}\right|_0=-\frac{kT}{Z}\left.\frac{\partial^2Z}{\partial\Phi^2}\right|_0=kT\left(\frac{2\pi q}{h}\right)^2\langle w^2\rangle_0 .$$

At 1 K, $\langle w^2\rangle_0=[2(0.090434)+8(0.000112)]/1.02404=0.1775$.

## Where the result changes

A potential $U(\theta)$ multiplies each path by a positive factor. For a non-constant $U$ the weights are in general no longer Gaussian in $w$, but the phase $e^{2\pi iw\varphi}$ survives, since it depends on the net number of turns alone. If the magnetic field reaches a ring of finite width, paths with equal $w$ can enclose different fluxes, and one common phase per winding number no longer suffices. For several identical particles, paths may also close after an exchange of particles, so the one-particle sum (4) must be extended. For fermions the bound $Z(\Phi)\le Z(0)$ and the sign of the current need not survive. Two non-interacting spinless fermions at $\varphi=-0.3$ fill $n=0$ and $n=-1$, with energy $0.58\,B$ against $B$ (twofold) at zero flux. At 1 K this gives $Z(\Phi)/Z(0)\approx3.2$ and a current of about $+11.5$ nA. The reversal depends on the particles being spinless: two non-interacting electrons with both spin states available can share $n=0$, and give $Z(\Phi)/Z(0)\approx0.71$ and about $-5.0$ nA.

## Computed results

```
radius R = 10.0 nm
circumference L = 62.832 nm
flux Phi = 1.2407e-15 Wb
reduced flux phi = q Phi/h = -0.30 (no unit)
level constant B = 0.38100 meV
T = 1 K: kT = 0.08617 meV
T = 1 K: a = B/kT = 4.42130 (no unit)
T = 1 K: lam = 74.538 nm
T = 1 K: L/lam = 0.842946 (no unit)
T = 1 K: g = 1.07283e-01 (no unit)
T = 10 K: kT = 0.86173 meV
T = 10 K: a = B/kT = 0.44213 (no unit)
T = 10 K: lam = 23.571 nm
T = 10 K: L/lam = 2.665630 (no unit)
T = 10 K: g = 2.01980e-10 (no unit)
1 K, n = -2: E = 1.10108 meV, Boltzmann factor = 2.8234e-06
1 K, n = -1: E = 0.18669 meV, Boltzmann factor = 1.1459e-01
1 K, n =  0: E = 0.03429 meV, Boltzmann factor = 6.7172e-01
1 K, n =  1: E = 0.64389 meV, Boltzmann factor = 5.6879e-04
1 K, w = 0: weight = 8.429463e-01, cos(2 pi w phi) = 1.000000
1 K, w = 1: weight = 9.043379e-02, cos(2 pi w phi) = -0.309017
1 K, w = 2: weight = 1.116666e-04, cos(2 pi w phi) = -0.809017
1 K, w = 0: weight from sliced paths = 8.429463e-01 (no unit)
1 K, w = 1: weight from sliced paths = 9.043379e-02 (no unit)
1 K, w = 2: weight from sliced paths = 1.116666e-04 (no unit)
1 K, cutoff 0: level sum = 0.67171774, winding sum = 0.84294631
1 K, cutoff 1: level sum = 0.78687165, winding sum = 0.78705515
1 K, cutoff 2: level sum = 0.78687447, winding sum = 0.78687447
1 K: converged Z = 0.78687447 (no unit)
10 K, cutoff 0: level sum = 0.96098959, winding sum = 2.66563028
10 K, cutoff 1: level sum = 2.23989750, winding sum = 2.66563028
10 K, cutoff 2: level sum = 2.61499619, winding sum = 2.66563028
10 K, cutoff 3: level sum = 2.66293533, winding sum = 2.66563028
10 K, cutoff 4: level sum = 2.66556830, winding sum = 2.66563028
10 K: converged Z = 2.66563028 (no unit)
1 K: Z at zero flux = 1.02403722 (no unit)
1 K: mean phase Z(Phi)/Z(0) = 0.768404 (no unit)
1 K: current from levels = -4.57842 nA
1 K: current from windings = -4.57842 nA
1 K: current from lattice slope = -4.57832 nA
current of the n = 0 level alone = -8.85603 nA
10 K: current from windings = -8.0586e-08 nA
1 K: zero-flux winding variance = 0.177494 (no unit)
```
